# Appendix: Hot-electron mobility under acoustic-phonon scattering

## 1. Statement and conventions

A homogeneous, nondegenerate electron gas occupies a spherical parabolic band of mass $m$. A steady uniform field of magnitude $E$ exerts the force $F=eE$ on each electron, with $e>0$. The $x$ axis points along this force, so the drift velocity $v_d$ and the mobility $\mu=v_d/E$ are positive. Longitudinal acoustic phonons of speed $u$ and frequency $\omega=uq$ stay in equilibrium at the lattice temperature $T$. The isotropic part of the electron distribution is taken to be a Maxwellian at a temperature $T_e$. Angular brackets denote averages over this Maxwellian, and

$$x=\frac{T_e}{T},\qquad s=\frac{\mu_0E}{u},\qquad \bar v=\langle v\rangle=\sqrt{\frac{8kT_e}{\pi m}},\qquad \bar v_0=\sqrt{\frac{8kT}{\pi m}},$$

where $\mu_0$ is the mobility at vanishing field. The result is

$$x=\frac12\left[1+\sqrt{1+\frac{3\pi}{8}s^2}\,\right],\qquad \mu=\mu_0\sqrt{\frac{T}{T_e}}. \tag{1}$$

The first formula is the positive root of

$$x(x-1)=\frac{3\pi}{32}\,s^2. \tag{2}$$

Each derivation below therefore has to deliver equation (2) and the mobility law. The first counts the phonons that the electron gas emits and absorbs. The second follows the random walk of one electron along the energy axis.

## 2. First derivation: Boltzmann equation and phonon bookkeeping

**Mean free path.** Let $\Xi$ be the deformation potential, $\rho$ the mass density and $\mathcal V$ the volume. The squared matrix element for a phonon of wavevector $\mathbf q$ is

$$|M_q|^2=\frac{\Xi^2\hbar q}{2\rho\mathcal V u}$$

times $N_q$ for absorption or $N_q+1$ for emission. For $\hbar\omega\ll kT$ both factors become $kT/(\hbar uq)$. The sum of the two processes is then $\Xi^2kT/(\rho u^2\mathcal V)$, which does not depend on $q$, so the scattering is isotropic. With the phonon energy dropped from energy conservation, the density of final states per spin and volume is $m^2v/(2\pi^2\hbar^3)$. The golden rule gives

$$\frac1\tau=\frac{2\pi}{\hbar}\,\frac{\Xi^2kT}{\rho u^2}\,\frac{m^2v}{2\pi^2\hbar^3}=\frac vl,\qquad l=\frac{\pi\hbar^4\rho u^2}{\Xi^2m^2kT}. \tag{3}$$

The mean free path $l$ depends on the lattice temperature and not on the electron energy.

**Drift.** Write the distribution as $f_0+f_1$, with $f_0\propto e^{-\varepsilon/kT_e}$ and $f_1$ odd in $v_x$. Isotropic scattering relaxes $f_1$ at the rate $1/\tau$. To first order in the anisotropy, the steady Boltzmann equation reads

$$F\,\frac{\partial f_0}{\partial p_x}=-\frac{f_1}{\tau}\quad\Rightarrow\quad f_1=\frac{Fl}{kT_e}\,\frac{v_x}{v}\,f_0 .$$

The angular average of $v_x^2$ is $v^2/3$, hence

$$v_d=\frac{Fl}{kT_e}\left\langle\frac{v_x^2}{v}\right\rangle=\frac{Fl\,\bar v}{3kT_e},\qquad \mu=\frac{el\,\bar v}{3kT_e}. \tag{4}$$

Since $\bar v\propto\sqrt{T_e}$ and $l$ is independent of $T_e$, equation (4) gives $\mu=\mu_0\sqrt{T/T_e}$, with $\mu_0=el\bar v_0/(3kT)$.

**Phonons generated in one mode.** Emission takes an electron from $\mathbf k+\mathbf q$ to $\mathbf k$, and absorption reverses the step. The part $f_1$ contributes terms odd in $\mathbf q$, which cancel in the sum over modes. For the Maxwellian part, $f_0(\mathbf k+\mathbf q)=f_0(\mathbf k)\,e^{-\hbar\omega/kT_e}$ whenever energy is conserved. The net rate is thus proportional to

$$(N_q+1)e^{-\hbar\omega/kT_e}-N_q=\frac{e^{\hbar\omega/kT-\hbar\omega/kT_e}-1}{e^{\hbar\omega/kT}-1}\;\longrightarrow\;1-\frac{T}{T_e},$$

where the limit is that of small $\hbar\omega/kT$ at fixed $T_e/T$.

Energy conservation fixes the electron velocity component along $\mathbf q$ to $u-\hbar q/2m$. For $u$ small against the thermal speed this is $-\hbar q/2m$. With $n$ electrons per volume, the sum over electron states, spin included, is

$$2\sum_{\mathbf k}f_0(\mathbf k)\,\delta(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}-\hbar\omega)=\frac{n\mathcal V}{\hbar q}\sqrt{\frac{m}{2\pi kT_e}}\;e^{-\hbar^2q^2/8mkT_e}.$$

Multiplication by $(2\pi/\hbar)|M_q|^2$ and by the bracket gives the net number of phonons generated per unit time in the mode:

$$R_q=\frac{\pi\Xi^2n}{\hbar\rho u}\sqrt{\frac{m}{2\pi kT_e}}\;e^{-\hbar^2q^2/8mkT_e}\left(1-\frac{T}{T_e}\right).$$

**Power loss.** The power lost per electron is the sum of $\hbar uq\,R_q$ over modes, divided by $n\mathcal V$:

$$P=\frac1n\int_0^\infty\frac{4\pi q^2\,dq}{(2\pi)^3}\,\hbar uq\,R_q .$$

The integral needed is $\int_0^\infty q^3e^{-aq^2}dq=1/(2a^2)$ with $a=\hbar^2/(8mkT_e)$. It gives

$$P=\frac{16\,\Xi^2m^2(kT_e)^2}{\pi\rho\hbar^4}\sqrt{\frac{m}{2\pi kT_e}}\left(1-\frac{T}{T_e}\right).$$

Equation (3) replaces $\Xi^2m^2/(\pi\rho\hbar^4)$ by $u^2/(l\,kT)$. With $\sqrt{mkT_e/2\pi}=m\bar v/4$ this becomes

$$P=\frac{4mu^2\bar v}{l}\,(x-1). \tag{5}$$

**Balance.** In the steady state the field supplies $Fv_d=P$. Equations (4) and (5) give

$$\frac{F^2l\,\bar v}{3kT_e}=\frac{4mu^2\bar v}{l}(x-1)\quad\Rightarrow\quad x(x-1)=\frac{F^2l^2}{12\,mu^2kT}.$$

The square of $\mu_0$ is $\mu_0^2=8e^2l^2/(9\pi mkT)$, so $F^2l^2/(mkT)=(9\pi/8)\mu_0^2E^2$. Insertion produces the coefficient $9\pi/96=3\pi/32$ of equation (2).

## 3. Second derivation: a random walk in energy

**Starting point.** An electron of speed $v$ is scattered isotropically at the rate $v/l$, with constant $l$. Each collision exchanges the energy $\hbar\omega=u\,|\mathbf p-\mathbf p'|$ with the lattice. Gain and loss are equally probable to leading order in $\hbar\omega/kT$. Neither the matrix element nor the anisotropic part of the distribution is needed.

**Steps caused by the field.** Between collisions the field changes the kinetic energy by $F\Delta x$. Isotropic collisions make the velocity correlation at fixed speed equal to $(v^2/3)e^{-vt/l}$. Its time integral is the spatial diffusion coefficient $vl/3$. The field therefore makes the energy diffuse with the coefficient

$$D_F=\frac{F^2vl}{3}.$$

**Steps caused by phonons.** For isotropic scattering at nearly constant speed, the mean of $|\mathbf p-\mathbf p'|^2=2m^2v^2(1-\cos\theta)$ is $2m^2v^2$. Half the collision rate times the mean square energy step gives

$$D_{ph}=\frac12\,\frac vl\,u^2\,(2m^2v^2)=\frac{m^2u^2v^3}{l}.$$

The equal chance of gain and loss makes these steps uncorrelated with the displacement, so the two coefficients add.

**Energy flux.** Let $g(\varepsilon)\propto v$ be the density of states and $f(\varepsilon)$ the occupation. Motion in the field conserves phase-space volume, and elastic scattering leaves a uniform occupation unchanged. The flux due to the field therefore vanishes for constant $f$. Detailed balance makes the flux due to phonons vanish for $f\propto e^{-\varepsilon/kT}$. These two conditions fix the drift terms of the walk:

$$J=-g\left[D_F\frac{df}{d\varepsilon}+D_{ph}\left(\frac{df}{d\varepsilon}+\frac{f}{kT}\right)\right],\qquad g\,\frac{\partial f}{\partial t}=-\frac{\partial J}{\partial\varepsilon}. \tag{6}$$

**Mean energy.** Multiply the continuity equation by $\varepsilon$ and integrate by parts. The boundary terms vanish, so the mean energy is steady when $\int_0^\infty J\,d\varepsilon=0$. For the Maxwellian, $df/d\varepsilon=-f/kT_e$, and the condition becomes

$$\frac{\langle D_F\rangle}{kT_e}=\left(\frac1{kT}-\frac1{kT_e}\right)\langle D_{ph}\rangle. \tag{7}$$

The left side is the power received from the field per electron. It equals $Fv_d$, which yields the mobility without a separate calculation of the current:

$$Fv_d=\frac{F^2l\,\bar v}{3kT_e}\quad\Rightarrow\quad \mu=\frac{el}{3kT_e}\sqrt{\frac{8kT_e}{\pi m}}=\mu_0\sqrt{\frac{T}{T_e}},\qquad \mu_0^2=\frac{8e^2l^2}{9\pi mkT}.$$

The right side needs the third moment of the speed, $\langle v^3\rangle=(4kT_e/m)\,\bar v$. Equation (7) then reads

$$\frac{F^2l\,\bar v}{3kT_e}=\frac{m^2u^2}{l}\,\frac{4kT_e\bar v}{m}\,\frac{x-1}{kT_e}.$$

Cancelling $\bar v$ and multiplying by $l\,kT_e/(4mu^2kT)$ gives

$$x(x-1)=\frac{F^2l^2}{12\,mu^2kT}=\frac{3\pi}{32}\left(\frac{\mu_0E}{u}\right)^2,$$

which is equation (2).

## 4. Limits and a numerical case

For small $s$, equation (2) gives $x=1+(3\pi/32)s^2+\dots$, and $\mu=\mu_0x^{-1/2}$ becomes

$$\mu=\mu_0(1+\beta E^2+\dots),\qquad \beta=-\frac{3\pi}{64}\left(\frac{\mu_0}{u}\right)^2.$$

For large $s$, $x\to\sqrt{3\pi/32}\,s$, and the drift velocity $v_d=\mu_0E/\sqrt x$ approaches

$$v_d\to\left(\frac{32}{3\pi}\right)^{1/4}\sqrt{\mu_0E\,u}. \tag{8}$$

Because $x^2\ge x(x-1)$, the right side of (8) is an upper bound on $v_d$ at every field in this theory. The electron temperature reaches $2T$ at $\mu_0E=8u/\sqrt{3\pi}$.

Consider a model n-type semiconductor at 77 K with assumed values $\mu_0=$ 3.5 m²/(V s), $u=$ 5000 m/s and $m=$ 0.2 electron masses. Its electron temperature is twice the lattice temperature at 37.2 V/cm, and $l$ is 0.572 µm. The coefficient $\beta$ is −7.22 × 10⁻⁴ cm²/V².

| $E$ (V/cm) | $s$ | $T_e$ (K) | $\mu/\mu_0$ | $v_d$ (km/s) | equation (8) (km/s) |
|---|---|---|---|---|---|
| 10 | 0.700 | 86.9 | 0.942 | 3.30 | 5.68 |
| 30 | 2.10 | 134 | 0.757 | 7.95 | 9.84 |
| 100 | 7.00 | 334 | 0.480 | 16.8 | 18.0 |

## 5. What each route assumes

**Both routes** assume a spherical parabolic band, a nondegenerate gas, phonons held at $T$, and acoustic scattering as the sole path for momentum and energy loss. Both also impose the Maxwellian. Equation (6) shows that this is a separate premise: for the Maxwellian, $J$ would vanish at each energy only if $D_F/D_{ph}=F^2l^2/(3m^2u^2v^2)$ were independent of $v$. At nonzero field it is not, so equation (7) balances the mean energy alone.

**The first route** assumes deformation-potential coupling and the golden rule, and derives isotropic scattering and constant $l$ from them. It needs $\hbar\omega\ll kT$, $u\ll\bar v$ and a weakly anisotropic distribution. The last condition can be checked from the result. Equation (4) gives $v_d/\bar v=Fl/(3kT_e)$, and equation (2) then implies

$$\frac{v_d}{\bar v}\le\sqrt{\frac{32}{3\pi}}\,\frac{u}{\bar v_0}.$$

In the model the bound is 0.0756.

**The second route** takes isotropic scattering and constant $l$ as premises, together with the phonon energy $u|\mathbf p-\mathbf p'|$ and detailed balance. It needs energy steps small enough for a diffusion description. For the field this means $Fl\ll kT_e$, which the same bound on $Fl/(3kT_e)$ secures when $u\ll\bar v_0$. For the phonons it means that the root-mean-square step at speed $\bar v$, $\sqrt2\,mu\bar v$, is small against $kT$.

This phonon condition grows more demanding with the field, since

$$\frac{\sqrt2\,mu\bar v}{kT}=\frac{8\sqrt2}{\pi}\,\frac{u}{\bar v_0}\sqrt x .$$

In the model the ratio is 0.307 at 100 V/cm. The asymptote (8) accordingly belongs to the window $1\ll T_e/T\ll(\bar v_0/u)^2$.